# RAMBO: constant weight for massless momenta and the massive weight: test program

```python
# RAMBO phase-space generator, units hbar = c = 1, energies in MeV.
# Measure: prod d^3k_i/(2 E_i) delta^4(P - sum k_i), with P = (w, 0, 0, 0).
# Result under test: isotropic massless vectors q_i with energy density
# q exp(-q), boosted to the rest frame of their sum Q and scaled by w/M
# (M^2 = Q^2), fill massless phase space with the constant weight
#   V_n = (pi/2)^(n-1) w^(2n-4) / ((n-1)! (n-2)!).
# Scaling three-momenta by xi to reach masses m_i multiplies the weight by
#   rho = (sum|k|/w)^(2n-3) prod(|k|/E) w / sum(|k|^2/E)  <=  xi^(2n-4).
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, dblquad
from scipy.stats import kstest

rng = np.random.default_rng(20)
M_MU = physical_constants["muon mass energy equivalent in MeV"][0]
M_E = physical_constants["electron mass energy equivalent in MeV"][0]
W = 300.0


def isotropic_momenta(r):
    """Massless four-vectors from uniform numbers r of shape (..., n, 4)."""
    cos = 2 * r[..., 0] - 1
    sin = np.sqrt(1 - cos**2)
    phi = 2 * np.pi * r[..., 1]
    energy = -np.log(r[..., 2] * r[..., 3])
    unit = np.stack([np.ones_like(cos), sin * np.cos(phi),
                     sin * np.sin(phi), cos], axis=-1)
    return energy[..., None] * unit


def boost_data(q, w):
    total = q.sum(axis=-2)
    mass = np.sqrt(total[..., 0]**2 - (total[..., 1:]**2).sum(-1))
    return mass, -total[..., 1:] / mass[..., None], total[..., 0] / mass, w / mass


def boost_and_scale(q, w):
    mass, b, g, x = boost_data(q, w)
    bq = (q[..., 1:] * b[..., None, :]).sum(-1)
    energy = g[..., None] * q[..., 0] + bq
    along_b = q[..., 0] + bq / (1 + g)[..., None]
    vec = q[..., 1:] + b[..., None, :] * along_b[..., None]
    return x[..., None, None] * np.concatenate([energy[..., None], vec], -1)


def solve_scale(p0, masses, w, steps=12):
    """Newton iteration for xi, started at xi = 1."""
    xi = np.ones(p0.shape[:-1])
    for _ in range(steps):
        e = np.sqrt(masses**2 + (xi[..., None] * p0)**2)
        xi = xi - (e.sum(-1) - w) / (xi * (p0**2 / e).sum(-1))
    return xi


def weight_ratio(k_abs, energy, w):
    n = k_abs.shape[-1]
    return ((k_abs.sum(-1) / w)**(2 * n - 3) * np.prod(k_abs / energy, -1)
            * w / (k_abs**2 / energy).sum(-1))


def massless_volume(n, w):
    return ((math.pi / 2)**(n - 1) * w**(2 * n - 4)
            / (math.factorial(n - 1) * math.factorial(n - 2)))


def phase_volume(w, masses, power=0):
    """Recursive quadrature of E_1^power over phase space (n >= 3 for power)."""
    m, rest = masses[0], masses[1:]
    if len(rest) == 1:
        lam = (w**2 - (m + rest[0])**2) * (w**2 - (m - rest[0])**2)
        return math.pi * math.sqrt(max(lam, 0.0)) / (2 * w**2)
    threshold = sum(rest)

    def integrand(e):
        recoil = math.sqrt(max(w**2 + m**2 - 2 * w * e, threshold**2))
        k = math.sqrt(max(e**2 - m**2, 0.0))
        return 2 * math.pi * k * e**power * phase_volume(recoil, rest)

    top = (w**2 + m**2 - threshold**2) / (2 * w)
    return quad(integrand, m, top, epsrel=1e-7, limit=200)[0]


def jacobian_det(function, point, step):
    columns = []
    for j in range(len(point)):
        d = np.zeros(len(point))
        d[j] = step
        columns.append((function(point + d) - function(point - d)) / (2 * step))
    return abs(np.linalg.det(np.array(columns)))


def energy_slope(vec, energy):
    """Derivative of the total energy along z of the last-but-one momentum."""
    return vec[-2, 2] / energy[-2] - vec[-1, 2] / energy[-1]


def surface_density(vec, energy):
    """Phase-space measure in the first 3n-4 momentum components."""
    return 1 / (np.prod(2 * energy) * abs(energy_slope(vec, energy)))


def uniform(*shape):
    return 1.0 - rng.random(shape)


# Pointwise density of (Q, p) from the numerical Jacobian of the massless map
deviations = []
for n in (3, 4, 5):
    for _ in range(5):
        q = isotropic_momenta(0.1 + 0.8 * uniform(n, 4))

        def to_total_and_p(flat, n=n):
            v = flat.reshape(n, 3)
            qq = np.column_stack([np.linalg.norm(v, axis=1), v])
            p_vec = boost_and_scale(qq, 3.0)[:, 1:].ravel()
            return np.concatenate([qq.sum(0), p_vec[:3 * n - 4]])

        det = jacobian_det(to_total_and_p, q[:, 1:].ravel(), 1e-5)
        sampled = np.prod(np.exp(-q[:, 0]) / (4 * np.pi * q[:, 0])) / det
        p = boost_and_scale(q, 3.0)
        x = boost_data(q, 3.0)[3]
        derived = ((2 * np.pi)**(-n) * np.exp(-q[:, 0].sum())
                   * x**(4 - 2 * n) * surface_density(p[:, 1:], p[:, 0]))
        deviations.append(abs(sampled / derived - 1))
dev_massless = np.max(deviations)
assert dev_massless < 1e-5


def massive_deviation(vec, masses, step):
    """Relative gap between the numerical Jacobian weight and rho."""
    n = len(masses)

    def to_massive(coords):
        z = vec[-2, 2]
        for _ in range(10):
            v = np.append(coords, z).reshape(n - 1, 3)
            v = np.vstack([v, -v.sum(0)])
            e = np.linalg.norm(v, axis=1)
            z = z - (e.sum() - W) / energy_slope(v, e)
        return (solve_scale(e, masses, W) * v).ravel()[:3 * n - 4]

    det = jacobian_det(to_massive, vec.ravel()[:3 * n - 4], step)
    p0 = np.linalg.norm(vec, axis=1)
    k = solve_scale(p0, masses, W) * vec
    k_abs = np.linalg.norm(k, axis=1)
    e = np.sqrt(masses**2 + k_abs**2)
    direct = surface_density(k, e) * det / surface_density(vec, p0)
    return abs(direct / weight_ratio(k_abs, e, W) - 1)


# Pointwise massive weight on the surface of fixed energy and momentum.
# Energy conservation is solved for one z component, so the axes are turned
# to put z along the difference of the last two directions: there the energy
# slope is largest and finite differences are accurate.
deviations, fixed_axis = [], []
for masses in (np.array([0, M_MU, M_MU]), np.array([M_E, M_E, M_MU, M_MU])):
    for _ in range(5):
        p = boost_and_scale(
            isotropic_momenta(0.1 + 0.8 * uniform(len(masses), 4)), W)
        vec = p[:, 1:]
        difference = vec[-2] / p[-2, 0] - vec[-1] / p[-1, 0]
        axes = np.linalg.qr(np.column_stack([difference, np.eye(3)]))[0]
        deviations.append(massive_deviation(vec @ axes[:, [1, 2, 0]],
                                            masses, 1e-3))
        fixed_axis.append((massive_deviation(vec, masses, 1e-3),
                           massive_deviation(vec, masses, 1e-4),
                           abs(energy_slope(vec, p[:, 0]))))
dev_massive = np.max(deviations)
assert dev_massive < 1e-5

# Normalization integral and massless volumes by quadrature
for n in (2, 3, 4, 5):
    j_num = dblquad(lambda K, Q0: 4 * np.pi * K**2 * (Q0**2 - K**2)**(n - 2)
                    * np.exp(-Q0), 0, 80, 0, lambda Q0: Q0)[0]
    j_formula = (np.pi * 2**(2 * n - 1) * math.factorial(n - 1)
                 * math.factorial(n - 2))
    assert abs(j_num / j_formula - 1) < 1e-6
    assert abs(phase_volume(W, [0.0] * n) / massless_volume(n, W) - 1) < 1e-6
    if n == 3:
        j_three = j_num

# Sampled energy law, flatness, and a control with equal starting energies
N = 200000
moments = {}
for n in (3, 4):
    q = isotropic_momenta(uniform(N, n, 4))
    assert kstest(q[..., 0].ravel(), "gamma", args=(2,)).statistic \
        * math.sqrt(N * n) < 2.2
    p = boost_and_scale(q, W)
    assert np.max(np.abs(p.sum(1) - np.array([W, 0, 0, 0]))) < 1e-6 * W
    assert np.max(np.abs(p[..., 0]**2 - (p[..., 1:]**2).sum(-1))) < 1e-6 * W**2
    exact = (phase_volume(W, [0.0] * n, 2) / phase_volume(W, [0.0] * n)
             * 4 / W**2)
    square = (2 * p[:, 0, 0] / W)**2
    error = square.std() / math.sqrt(N)
    assert abs(square.mean() - exact) < 4 * error
    control = (2 * boost_and_scale(q / q[..., :1], W)[:, 0, 0] / W)**2
    control_error = control.std() / math.sqrt(N)
    assert abs(control.mean() - exact) > 10 * control_error
    moments[n] = (exact, square.mean(), error, control.mean(), control_error)

# Two-body case: the weight must be the same for all events
pair = np.array([M_MU, M_E])
p = boost_and_scale(isotropic_momenta(uniform(1000, 2, 4)), W)
k_abs = solve_scale(p[..., 0], pair, W)[:, None] * p[..., 0]
rho = weight_ratio(k_abs, np.sqrt(pair**2 + k_abs**2), W)
assert np.max(np.abs(rho * np.pi / 2 / phase_volume(W, list(pair)) - 1)) < 1e-8


def massive_sample(masses):
    n = len(masses)
    p0 = boost_and_scale(isotropic_momenta(uniform(N, n, 4)), W)[..., 0]
    xi = solve_scale(p0, masses, W)
    k_abs = xi[:, None] * p0
    e = np.sqrt(masses**2 + k_abs**2)
    assert np.max(np.abs(e.sum(1) - W)) < 1e-8 * W
    rho = weight_ratio(k_abs, e, W)
    assert np.all(xi > 0) and np.all(xi <= 1 + 1e-9)
    assert np.all(rho <= xi**(2 * n - 4) * (1 + 1e-9))
    return e, rho


# One event followed by hand
masses = np.array([0.0, M_MU, M_MU])
names = ("photon", "mu-", "mu+")


def row(values, digits=4):
    return " ".join(f"{v:.{digits}f}" for v in values)


r_event = np.array([[0.30, 0.15, 0.50, 0.60],
                    [0.80, 0.55, 0.40, 0.30],
                    [0.45, 0.80, 0.70, 0.20]])
q = isotropic_momenta(r_event)
mass, b, g, x = boost_data(q, W)
p = boost_and_scale(q, W)
iterates = [float(solve_scale(p[:, 0], masses, W, s)) for s in range(6)]
xi = solve_scale(p[:, 0], masses, W)
k_abs = xi * p[:, 0]
e = np.sqrt(masses**2 + k_abs**2)
rho_event = weight_ratio(k_abs, e, W)
v3 = massless_volume(3, W)
print(f"total energy w = {W:.1f} MeV; muon mass = {M_MU:.4f} MeV; "
      f"electron mass = {M_E:.5f} MeV")
for name, r in zip(names, r_event):
    print(f"event random numbers r1..r4, {name}: {row(r, 2)}")
for name, v in zip(names, q):
    print(f"q (energy,x,y,z), dimensionless, {name}: {row(v)}")
print(f"Q = sum q, dimensionless: {row(q.sum(0))}")
print(f"M = {mass:.4f}, gamma = {g:.4f} (dimensionless), x = {x:.4f} MeV")
print(f"boost vector b, dimensionless: {row(b)}")
for name, v in zip(names, p):
    print(f"massless p (energy,x,y,z) in MeV, {name}: {row(v, 3)}")
print(f"Newton iterates of xi, from start: {row(iterates, 8)}")
for name, energy, v in zip(names, e, xi * p[:, 1:]):
    print(f"final k (energy,x,y,z) in MeV, {name}: {row([energy, *v], 3)}")
print(f"|k| in MeV (photon, mu-, mu+): {row(k_abs, 3)}")
print(f"speeds |k|/E (photon, mu-, mu+): {row(k_abs / e)}")
print(f"sum |k|^2/E = {(k_abs**2 / e).sum():.3f} MeV")
print(f"event rho = {rho_event:.5f}; bound xi^2 = {xi**2:.5f}")
print(f"J_3 by quadrature = {j_three:.4f} (dimensionless)")
print(f"massless V_3 = {v3:.2f} MeV^2; event weight = {v3 * rho_event:.2f} MeV^2")

# Three-body sample against quadrature
e, rho = massive_sample(masses)
mean, error = rho.mean(), rho.std() / math.sqrt(N)
volume = phase_volume(W, list(masses))
assert abs(v3 * mean - volume) < 4 * v3 * error
photon = e[:, 0]
exact_photon = phase_volume(W, list(masses), 1) / volume
weighted = (rho * photon).sum() / rho.sum()
weighted_error = (rho * (photon - weighted)).std() / (mean * math.sqrt(N))
assert abs(weighted - exact_photon) < 4 * weighted_error
raw_error = photon.std() / math.sqrt(N)
assert abs(photon.mean() - exact_photon) > 10 * raw_error
kept = photon[rng.random(N) < rho]
kept_error = kept.std() / math.sqrt(len(kept))
assert abs(kept.mean() - exact_photon) < 4 * kept_error
print(f"events per sample: {N}")
print(f"mu+ mu- photon: mean rho = {mean:.5f} +- {error:.5f}, "
      f"standard deviation {rho.std():.4f}, largest {rho.max():.4f}")
print(f"mu+ mu- photon volume, sample: {v3 * mean:.1f} +- {v3 * error:.1f} MeV^2")
print(f"mu+ mu- photon volume, quadrature: {volume:.1f} MeV^2")
print(f"mean photon energy, quadrature: {exact_photon:.3f} MeV")
print(f"mean photon energy, weighted: {weighted:.3f} +- {weighted_error:.3f} MeV")
print(f"mean photon energy, weights ignored: {photon.mean():.3f} "
      f"+- {raw_error:.3f} MeV")
print(f"mean photon energy, accepted events: {kept.mean():.3f} "
      f"+- {kept_error:.3f} MeV")
print(f"accepted fraction: {len(kept) / N:.4f}")

# Four-body sample against quadrature
four = np.array([M_E, M_E, M_MU, M_MU])
rho = massive_sample(four)[1]
v4 = massless_volume(4, W)
mean, error = rho.mean(), rho.std() / math.sqrt(N)
volume = phase_volume(W, list(four))
assert abs(v4 * mean - volume) < 4 * v4 * error
print(f"massless V_4 = {v4:.5e} MeV^4")
print(f"e+ e- mu+ mu-: mean rho = {mean:.5f} +- {error:.5f}")
print(f"e+ e- mu+ mu- volume, sample: {v4 * mean:.4e} +- {v4 * error:.1e} MeV^4")
print(f"e+ e- mu+ mu- volume, quadrature: {volume:.4e} MeV^4")
for n, (exact, flat, err, ctrl, ctrl_err) in moments.items():
    print(f"massless n={n}, mean (2E/w)^2: quadrature {exact:.5f}, "
          f"RAMBO {flat:.5f} +- {err:.5f}")
    print(f"massless n={n}, same with equal q energies: "
          f"{ctrl:.5f} +- {ctrl_err:.5f}")
print(f"largest relative Jacobian deviation, massless map: {dev_massless:.1e}")
print(f"largest relative Jacobian deviation, massive map: {dev_massive:.1e}")
coarse, fine, slope = max(fixed_axis)
print(f"massive map, fixed z axis, worst event: slope {slope:.4f}, deviation "
      f"{coarse:.1e} at step 0.001 MeV, {fine:.1e} at 0.0001 MeV")
print("done: every assertion held")
```

Printed output:

```
total energy w = 300.0 MeV; muon mass = 105.6584 MeV; electron mass = 0.51100 MeV
event random numbers r1..r4, photon: 0.30 0.15 0.50 0.60
event random numbers r1..r4, mu-: 0.80 0.55 0.40 0.30
event random numbers r1..r4, mu+: 0.45 0.80 0.70 0.20
q (energy,x,y,z), dimensionless, photon: 1.2040 0.6486 0.8927 -0.4816
q (energy,x,y,z), dimensionless, mu-: 2.1203 -1.6132 -0.5242 1.2722
q (energy,x,y,z), dimensionless, mu+: 1.9661 0.6045 -1.8605 -0.1966
Q = sum q, dimensionless: 5.2903 -0.3601 -1.4920 0.5940
M = 5.0279, gamma = 1.0522 (dimensionless), x = 59.6675 MeV
boost vector b, dimensionless: 0.0716 0.2967 -0.1181
massless p (energy,x,y,z) in MeV, photon: 97.561 44.612 77.760 -38.486
massless p (energy,x,y,z) in MeV, mu-: 107.974 -88.072 2.630 62.409
massless p (energy,x,y,z) in MeV, mu+: 94.465 43.460 -80.390 -23.922
Newton iterates of xi, from start: 1.00000000 0.61984808 0.58831016 0.58799566 0.58799563 0.58799563
final k (energy,x,y,z) in MeV, photon: 57.365 26.231 45.723 -22.630
final k (energy,x,y,z) in MeV, mu-: 123.266 -51.786 1.546 36.696
final k (energy,x,y,z) in MeV, mu+: 119.369 25.555 -47.269 -14.066
|k| in MeV (photon, mu-, mu+): 57.365 63.488 55.545
speeds |k|/E (photon, mu-, mu+): 1.0000 0.5151 0.4653
sum |k|^2/E = 115.911 MeV
event rho = 0.12610; bound xi^2 = 0.34574
J_3 by quadrature = 201.0619 (dimensionless)
massless V_3 = 111033.05 MeV^2; event weight = 14001.53 MeV^2
events per sample: 200000
mu+ mu- photon: mean rho = 0.11489 +- 0.00018, standard deviation 0.0795, largest 0.3571
mu+ mu- photon volume, sample: 12757.0 +- 19.7 MeV^2
mu+ mu- photon volume, quadrature: 12775.2 MeV^2
mean photon energy, quadrature: 44.637 MeV
mean photon energy, weighted: 44.697 +- 0.051 MeV
mean photon energy, weights ignored: 55.266 +- 0.035 MeV
mean photon energy, accepted events: 44.705 +- 0.115 MeV
accepted fraction: 0.1159
massless V_4 = 2.61615e+09 MeV^4
e+ e- mu+ mu-: mean rho = 0.01463 +- 0.00004
e+ e- mu+ mu- volume, sample: 3.8283e+07 +- 1.1e+05 MeV^4
e+ e- mu+ mu- volume, quadrature: 3.8258e+07 MeV^4
massless n=3, mean (2E/w)^2: quadrature 0.50000, RAMBO 0.50030 +- 0.00065
massless n=3, same with equal q energies: 0.47042 +- 0.00050
massless n=4, mean (2E/w)^2: quadrature 0.30000, RAMBO 0.29990 +- 0.00051
massless n=4, same with equal q energies: 0.26624 +- 0.00032
largest relative Jacobian deviation, massless map: 1.2e-08
largest relative Jacobian deviation, massive map: 1.8e-07
massive map, fixed z axis, worst event: slope 0.0554, deviation 3.0e-05 at step 0.001 MeV, 3.0e-07 at 0.0001 MeV
done: every assertion held
```
